# Frank's hollow-core radius of a screw dislocation: test program

```python
# Result under test: an empty tube along a screw dislocation has the
# equilibrium radius r0 = mu b^2 / (8 pi^2 gamma)   (Frank's hollow core).
# mu: shear modulus, b: Burgers length, gamma: surface energy per area.
# Internal units: nm, GPa, J/m^2.  Since 1 GPa nm = 1 J/m^2, energies per
# length are in 1e-9 J/m and energies in 1e-18 J.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

mu, b, gamma = 100.0, 1.0, 1.0
temperature = 1900.0        # K, rough for silicon carbide epitaxy
pair_volume = 0.02          # nm^3, rough volume of one SiC pair
supersaturation = 0.10      # chosen
outer_radius = 1000.0       # nm, chosen
to_ev_per_nm = 1e-18 / constants.e
kT = constants.k * temperature / 1e-18


def frank_radius(modulus, burgers, surface):
    return modulus * burgers**2 / (8 * np.pi**2 * surface)


r0 = frank_radius(mu, b, gamma)
A = mu * b**2 / (4 * np.pi)


def minimum(function, low, high, tolerance=1e-9):
    return minimize_scalar(function, bounds=(low, high), method="bounded",
                           options={"xatol": tolerance}).x


def mesh_solution(r, R, n_r=200, n_t=12):
    """Elastic energy and largest step between radial neighbours on a polar mesh.
    The displacement is taken as purely axial, with a jump b across one cut;
    both walls are free."""
    dr, dt = (R - r) / n_r, 2 * np.pi / n_t
    centre = r + (np.arange(n_r) + 0.5) * dr
    face = r + np.arange(1, n_r) * dr
    node = np.arange(n_r * n_t).reshape(n_r, n_t)
    start = np.concatenate([node.ravel(), node[:-1].ravel()])
    end = np.concatenate([np.roll(node, -1, axis=1).ravel(),
                          node[1:].ravel()])
    weight = np.concatenate([np.repeat(dr / (centre * dt), n_t),
                             np.repeat(face * dt / dr, n_t)])
    jump = np.zeros(len(start))
    jump[node[:, -1]] = b
    link = np.arange(len(start))
    ones = np.ones(len(start))
    D = coo_matrix((np.concatenate([ones, -ones]),
                    (np.concatenate([link, link]),
                     np.concatenate([end, start]))),
                   shape=(len(start), node.size)).tocsc()[:, 1:]
    W = diags(weight)
    u = spsolve((D.T @ W @ D).tocsc(), -(D.T @ (weight * jump)))
    step = D @ u + jump
    energy = 0.5 * mu * np.sum(weight * step**2)
    return energy, np.max(np.abs(step[node.size:]))


# The relaxed field has no radial slope, and its energy is logarithmic.
R_mesh = 10.0
mesh_energy, radial_step = mesh_solution(r0, R_mesh)
assert radial_step < 1e-8 * b
assert abs(mesh_energy / (A * np.log(R_mesh / r0)) - 1) < 1e-3
# Direct minimization of mesh energy plus wall energy finds the radius;
# the tolerance covers the finite radial mesh spacing.
r_mesh = minimum(lambda r: mesh_solution(r, R_mesh)[0]
                 + 2 * np.pi * gamma * r, 0.5, 3.0, 1e-6)
assert abs(r_mesh / r0 - 1) < 1e-3


def linear_density(strain, modulus=mu):
    return 0.5 * modulus * strain**2


def tube_energy(r, R=20.0, burgers=b, surface=gamma, density=linear_density):
    elastic = quad(lambda s: 2 * np.pi * s
                   * density(burgers / (2 * np.pi * s)), r, R,
                   epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    return elastic + 2 * np.pi * surface * r


# Scaling with each of the three parameters.
for m_, b_, g_ in [(mu, 2 * b, gamma), (2 * mu, b, gamma), (mu, b, 2 * gamma)]:
    found = minimum(lambda r: tube_energy(
        r, 20.0, b_, g_, lambda s: linear_density(s, m_)), 0.2, 15.0)
    assert abs(found / frank_radius(m_, b_, g_) - 1) < 1e-5

# Curvature at the minimum, by finite differences.
h = 0.01
curvature = A / r0**2
second_difference = (tube_energy(r0 + h) - 2 * tube_energy(r0)
                     + tube_energy(r0 - h)) / h**2
assert abs(second_difference / curvature - 1) < 1e-3

# Closed core: cutoff radius at which open and closed tubes cost the same.
equal_cutoff = brentq(lambda c: quad(
    lambda s: 2 * np.pi * s * linear_density(b / (2 * np.pi * s)),
    c, r0)[0] - 2 * np.pi * gamma * r0, 0.05, r0)
assert abs(equal_cutoff / (r0 / np.e) - 1) < 1e-7


def open_gain(cutoff):
    return A * (np.log(r0 / cutoff) - 1)


for cutoff in (b / 4, b / 2):
    closed = quad(lambda s: 2 * np.pi * s
                  * linear_density(b / (2 * np.pi * s)), cutoff, 20.0)[0]
    assert abs(closed - tube_energy(r0) - open_gain(cutoff)) < 1e-6


# Large strain: sinusoidal shear law with unit strain period.
def sine_density(strain):
    return mu / (4 * np.pi**2) * (1 - np.cos(2 * np.pi * strain))


r_sine = brentq(lambda r: r * sine_density(b / (2 * np.pi * r)) - gamma,
                0.8, 2.0)
r_sine_direct = minimum(lambda r: tube_energy(r, density=sine_density),
                        0.8, 2.0)
assert abs(r_sine_direct / r_sine - 1) < 1e-5

# Growth drive: missing crystal costs an extra energy g per volume.
g = kT * np.log(1 + supersaturation) / pair_volume
r_growth = gamma * (np.sqrt(1 + 4 * g * r0 / gamma) - 1) / (2 * g)
r_growth_direct = minimum(lambda r: tube_energy(r) + np.pi * r**2 * g,
                          0.5, 3.0)
assert abs(r_growth_direct / r_growth - 1) < 1e-5
# Undersaturation: the minimum is lost at g = -gamma/(4 r0).
g_limit = -gamma / (4 * r0)
radii = np.linspace(0.5 * r0, 6 * r0, 300)
base = np.array([tube_energy(r) for r in radii])
assert np.any(np.diff(base + np.pi * radii**2 * 0.96 * g_limit) > 0)
assert np.all(np.diff(base + np.pi * radii**2 * 1.04 * g_limit) < 0)
s_limit = np.exp(g_limit * pair_volume / kT) - 1

# Thermal spread of the radius for an independent slab of height b.
spread = np.sqrt(kT / (b * curvature))
grid = np.linspace(0.5 * r0, 1.8 * r0, 2001)
line = A * np.log(r0 / grid) + 2 * np.pi * gamma * (grid - r0)
probability = np.exp(-b * line / kT)
probability /= probability.sum()
mean = np.sum(probability * grid)
spread_direct = np.sqrt(np.sum(probability * (grid - mean)**2))
assert abs(spread_direct / spread - 1) < 0.01   # harmonic approximation


# Free ends: the rod chooses the twist that lowers its energy most.
def twisted_energy(r, R):
    def moment(f):
        return quad(lambda s: 2 * np.pi * s * f(s), r, R,
                    epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    i0 = moment(lambda s: (b / (2 * np.pi * s))**2)
    i1 = moment(lambda s: b / (2 * np.pi))
    i2 = moment(lambda s: s**2)
    return 0.5 * mu * (i0 - i1**2 / i2) + 2 * np.pi * gamma * r


R_test = 50.0
release = tube_energy(r0, R_test) - twisted_energy(r0, R_test)
assert abs(release / (A * (R_test**2 - r0**2) / (R_test**2 + r0**2)) - 1) < 1e-7
r_twist = minimum(lambda r: twisted_energy(r, R_test), 0.5, 3.0)
# The shrinkage law is of leading order in (r0/R)^2.
assert abs((1 - r_twist / r0) / (4 * r0**2 / R_test**2) - 1) < 0.02

assert round(r0, 1) == 1.3
wall_strain = b / (2 * np.pi * r0)
wall_density = linear_density(wall_strain)
assert abs(wall_density * r0 / gamma - 1) < 1e-12
e_min = tube_energy(r0)

print(f"Shear modulus: {mu:.0f} GPa")
print(f"Burgers length: {b:.1f} nm")
print(f"Surface energy: {gamma:.1f} J/m^2")
print(f"8 pi^2: {8 * np.pi**2:.3f}")
print(f"Frank radius r0: {r0:.4f} nm = {10 * r0:.2f} angstrom")
print(f"Frank radius, two figures: {r0:.1f} nm")
print(f"Radius from mesh minimization: {r_mesh:.4f} nm")
print(f"Mesh outer radius: {R_mesh:.0f} nm")
print(f"Line energy A = mu b^2/(4 pi): {A * to_ev_per_nm:.2f} eV/nm")
print(f"Wall energy at r0: {2*np.pi*gamma*r0*to_ev_per_nm:.2f} eV/nm")
print(f"Energy above minimum at r0/2: "
      f"{(tube_energy(r0 / 2) - e_min) * to_ev_per_nm:.2f} eV/nm")
print(f"Energy above minimum at 2 r0: "
      f"{(tube_energy(2 * r0) - e_min) * to_ev_per_nm:.2f} eV/nm")
print(f"Shear strain at wall: {wall_strain:.4f}")
print(f"Shear stress at wall: {mu * wall_strain:.2f} GPa")
print(f"Elastic energy density at wall: {wall_density:.4f} GPa")
print(f"Radius for doubled Burgers length: "
      f"{frank_radius(mu, 2 * b, gamma):.2f} nm")
print(f"Cutoff r0/e for equal open and closed energy: {equal_cutoff:.3f} nm")
for cutoff in (b / 4, b / 2):
    print(f"Closed minus open energy, cutoff {cutoff:.2f} nm: "
          f"{open_gain(cutoff) * to_ev_per_nm:.2f} eV/nm")
print(f"Radius with sinusoidal shear law: {r_sine:.3f} nm")
print(f"Change from sinusoidal law: {100 * (r_sine / r0 - 1):.1f} percent")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT * to_ev_per_nm:.4f} eV")
print(f"Volume per SiC pair: {pair_volume:.3f} nm^3")
print(f"Supersaturation: {100 * supersaturation:.0f} percent")
print(f"Growth drive g: {g:.4f} GPa")
print(f"Radius during growth: {r_growth:.3f} nm")
print(f"Change from growth drive: {100 * (r_growth / r0 - 1):.1f} percent")
print(f"Drive at which the minimum is lost: {g_limit:.4f} GPa")
print(f"Supersaturation at that drive: {100 * s_limit:.1f} percent")
print(f"Thermal spread of radius, independent slab of height b: {spread:.3f} nm")
print(f"Thermal spread relative to r0: {100 * spread / r0:.1f} percent")
print(f"Outer radius for twist estimate: {outer_radius:.0f} nm")
print(f"Shrinkage by free-end twist: {4 * r0**3 / outer_radius**2:.1e} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Shear modulus: 100 GPa
Burgers length: 1.0 nm
Surface energy: 1.0 J/m^2
8 pi^2: 78.957
Frank radius r0: 1.2665 nm = 12.67 angstrom
Frank radius, two figures: 1.3 nm
Radius from mesh minimization: 1.2664 nm
Mesh outer radius: 10 nm
Line energy A = mu b^2/(4 pi): 49.67 eV/nm
Wall energy at r0: 49.67 eV/nm
Energy above minimum at r0/2: 9.59 eV/nm
Energy above minimum at 2 r0: 15.24 eV/nm
Shear strain at wall: 0.1257
Shear stress at wall: 12.57 GPa
Elastic energy density at wall: 0.7896 GPa
Radius for doubled Burgers length: 5.07 nm
Cutoff r0/e for equal open and closed energy: 0.466 nm
Closed minus open energy, cutoff 0.25 nm: 30.92 eV/nm
Closed minus open energy, cutoff 0.50 nm: -3.51 eV/nm
Radius with sinusoidal shear law: 1.194 nm
Change from sinusoidal law: -5.7 percent
Temperature: 1900 K
Thermal energy kT: 0.1637 eV
Volume per SiC pair: 0.020 nm^3
Supersaturation: 10 percent
Growth drive g: 0.1250 GPa
Radius during growth: 1.112 nm
Change from growth drive: -12.2 percent
Drive at which the minimum is lost: -0.1974 GPa
Supersaturation at that drive: -14.0 percent
Thermal spread of radius, independent slab of height b: 0.073 nm
Thermal spread relative to r0: 5.7 percent
Outer radius for twist estimate: 1000 nm
Shrinkage by free-end twist: 8.1e-06 nm
ALL CHECKS PASSED
```
